**Hydration equilibrium of an acceptor-doped oxide**

The program tests the formula $h=A(6-A)/\{3+\sqrt{9+(4/\kappa-1)A(6-A)}\}$ for the protons $h$ per ABO$_3$ formula unit. Here $A$ is the number of fixed acceptors, and $\kappa=Kp/p^\circ$ combines the hydration constant $K$ with the steam pressure $p$ relative to $p^\circ=1$ bar. It asserts that enumeration of an eight-site lattice agrees with the counting formula, including hydroxyl orientations, and that finite-crystal sums approach the closed result. A closed box containing both crystal and gas tests the pressure law. Further assertions compare the formula with numerical roots, its dry and wet limits, numerical derivatives, the half-hydration temperature and a calculation with holes. For the model parameters at 600 K and 0.02 bar, the output gives $h=0.110$, which is 55% of full hydration, and a local pressure exponent of 0.309. Taking the oxide-ion number as constant overestimates $h$ by 1.65% in this case.

## Numerical verification

```python
"""Proton content of an acceptor-doped oxide ABO3 in equilibrium with steam.

Reaction: H2O(gas) + vacancy + oxide ion -> 2 hydroxyl defects.
Result under test, per formula unit:
    h = A(6-A) / (3 + sqrt(9 + (4/kappa - 1) A(6-A)))
h: protons; A: fixed singly charged acceptors, 0 < A < 3;
kappa = K p/p0; K = exp(-(dH - T dS)/(kB T)); p0 = 1 bar.
Assumed: ideal site mixing, ideal steam, no trapping, no electronic carriers,
and dH and dS independent of temperature (heat capacities neglected).
Energies are in eV, lengths in angstrom, temperatures in K.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.optimize import brentq
from scipy.special import gammaln

KB = constants.k / constants.e  # eV/K


def protons(kappa, acceptors):
    product = acceptors * (6 - acceptors)
    return product / (3 + np.sqrt(9 + (4 / kappa - 1) * product))


def protons_constant_oxide(kappa, acceptors):
    """Common approximation: three normal oxide ions per formula unit."""
    return (-3*kappa + np.sqrt(9*kappa**2 + 24*kappa*acceptors)) / 4


def slope(h, acceptors):
    return 1 / (2 + h/(acceptors - h) + h/(6 - acceptors - h))


def log_arrangements(waters, sites, acceptor_count):
    """Log number of ways to place the defects after absorbing waters."""
    hydroxyls = 2 * waters
    vacancies = acceptor_count // 2 - waters
    oxides = sites - hydroxyls - vacancies
    return (gammaln(sites + 1) - gammaln(hydroxyls + 1)
            - gammaln(vacancies + 1) - gammaln(oxides + 1))


def mean_waters(log_weight, waters):
    weight = np.exp(log_weight - log_weight.max())
    return np.sum(waters * weight) / np.sum(weight)


def finite_crystal_protons(cells, acceptor_count, kappa):
    waters = np.arange(acceptor_count // 2 + 1)
    logw = log_arrangements(waters, 3*cells, acceptor_count)
    return 2 * mean_waters(logw + waters*np.log(kappa), waters) / cells


# Model parameters of the worked example
A = 0.20
dH = -0.80       # eV
dS = -0.0012     # eV/K
T = 600.0        # K
p = 0.02         # steam pressure / p0
edge = 4.2       # angstrom
q_hole = 1e-4    # (holes^2 * oxides / vacancies) at fixed oxygen pressure


def equilibrium_constant(temperature):
    return np.exp(-(dH - temperature*dS) / (KB*temperature))


K = equilibrium_constant(T)
kappa = K * p
h = protons(kappa, A)
vacancies = (A - h) / 2
oxides = 3 - h - vacancies

# Enumerate every neutral arrangement on eight sites; hydroxyls have two
# orientations, treated as separate microscopic states.
site_count, charge_needed, bare_kappa = 8, 4, 0.3
site_charge = (0, 2, 1, 1)  # oxide, vacancy, two hydroxyl orientations
total_weight = total_hydroxyls = 0.0
for arrangement in itertools.product(range(4), repeat=site_count):
    if sum(site_charge[state] for state in arrangement) == charge_needed:
        hydroxyls = sum(state >= 2 for state in arrangement)
        weight = bare_kappa**(hydroxyls / 2)
        total_weight += weight
        total_hydroxyls += weight * hydroxyls
enumerated = total_hydroxyls / total_weight
small_waters = np.arange(charge_needed // 2 + 1)
small_log = log_arrangements(small_waters, site_count, charge_needed)
small_log = small_log + small_waters*np.log(2**2 * bare_kappa)
counted = 2 * mean_waters(small_log, small_waters)
assert abs(enumerated - counted) < 1e-10

# The finite-crystal mean approaches the formula as one over crystal size.
h_500 = finite_crystal_protons(500, 100, kappa)
h_5000 = finite_crystal_protons(5000, 1000, kappa)
error_500, error_5000 = abs(h_500 - h), abs(h_5000 - h)
assert error_5000 / h < 1e-3
assert 8 < error_500 / error_5000 < 12

# Closed box: a finite gas reservoir is depleted by the crystal. The gas
# partition function is single_state**n / n!, and pressure is proportional
# to the mean number n of gas molecules. Tolerance covers finite-size terms.
box_cells, box_acceptors, all_waters = 5000, 1000, 1000
binding_over_single_state = 1e-4
box_waters = np.arange(box_acceptors // 2 + 1)
box_log = (log_arrangements(box_waters, 3*box_cells, box_acceptors)
           + box_waters*np.log(binding_over_single_state)
           - gammaln(all_waters - box_waters + 1))
absorbed = mean_waters(box_log, box_waters)
box_kappa = binding_over_single_state * (all_waters - absorbed)
box_h = 2 * absorbed / box_cells
box_formula = protons(box_kappa, box_acceptors / box_cells)
assert abs(box_h / box_formula - 1) < 2e-3

# Numerical roots of the balance and mass-action equations.
for dopant in (0.05, 0.2, 1.0, 2.5):
    for strength in (1e-5, 0.01, 1.0, 4.0, 30.0):
        def imbalance(x):
            v = (dopant - x) / 2
            return x*x - strength * v * (3 - x - v)
        root = brentq(imbalance, 0, dopant, xtol=1e-14)
        assert abs(root - protons(strength, dopant)) < 1e-10

# Dry and wet limits.
dry = 1e-8
dry_law = np.sqrt(dry*A*(6 - A)) / 2
assert abs(protons(dry, A) / dry_law - 1) < 1e-3
wet = 1e5
wet_deficit = 2*A**2 / (wet*(3 - A))
assert abs((A - protons(wet, A)) / wet_deficit - 1) < 1e-3

# Pressure and temperature derivatives by central differences.
step = 1e-4
s = slope(h, A)
numeric_s = np.log(protons(kappa*np.exp(step), A)
                   / protons(kappa*np.exp(-step), A)) / (2*step)
assert abs(numeric_s - s) < 1e-7
beta = 1 / (KB*T)
h_plus = protons(p*equilibrium_constant(1/(KB*(beta + step))), A)
h_minus = protons(p*equilibrium_constant(1/(KB*(beta - step))), A)
numeric_energy = -np.log(h_plus / h_minus) / (2*step)
assert abs(numeric_energy - s*dH) < 1e-6

# Half-hydration temperature.
kappa_half = 4*A / (12 - 3*A)
T_half = -dH / (KB*np.log(kappa_half/p) - dS)
T_root = brentq(lambda t: protons(p*equilibrium_constant(t), A) - A/2,
                300, 1200)
assert abs(T_half - T_root) < 1e-6

# Constant oxide-ion number always overestimates the proton content.
strengths = np.logspace(-4, 1, 100)
assert np.all(protons_constant_oxide(strengths, A) > protons(strengths, A))
h_approx = protons_constant_oxide(kappa, A)


# Add holes and solve both equilibria with site and charge balance.
def hole_state(v):
    b = np.sqrt(kappa*v)
    root_oxide = (-b + np.sqrt(b*b + 4*(3 - v))) / 2
    return b*root_oxide, np.sqrt(q_hole*v) / root_oxide


def charge_error(v):
    proton_number, hole_number = hole_state(v)
    return proton_number + 2*v + hole_number - A


v_hole = brentq(charge_error, 1e-14, A/2, xtol=1e-15)
h_hole, holes = hole_state(v_hole)
assert abs(h_hole - protons(kappa, A - holes)) < 1e-10
assert h_hole < h

print(f"Acceptors per formula unit A: {A:.2f}")
print(f"Hydration enthalpy: {dH:.2f} eV")
print(f"Hydration entropy: {dS:.4f} eV/K")
print(f"Temperature: {T:.0f} K; kB T: {KB*T:.5f} eV")
print(f"Steam pressure: {p:.2f} bar")
print(f"Hydration free energy: {dH - T*dS:.4f} eV")
print(f"K: {K:.4f} (dimensionless); kappa: {kappa:.5f} (dimensionless)")
print(f"Protons h: {h:.5f} per formula unit")
print(f"Vacancies: {vacancies:.5f} per formula unit")
print(f"Normal oxide ions: {oxides:.5f} per formula unit")
print(f"Hydrated fraction h/A: {h/A:.4f} (dimensionless)")
print(f"Cubic cell edge: {edge:.1f} angstrom")
print(f"Proton density: {h/edge**3:.4e} angstrom^-3")
print(f"Proton density converted: {h/edge**3*1e24:.4e} cm^-3")
print(f"Slope d ln h/d ln p: {s:.4f} (dimensionless)")
print(f"Apparent enthalpy, slope times dH: {s*dH:.4f} eV")
print(f"kappa at half hydration: {kappa_half:.5f} (dimensionless)")
print(f"Half-hydration temperature: {T_half:.2f} K")
print(f"h with constant oxide number: {h_approx:.5f} per formula unit")
print(f"Its relative error: {100*(h_approx/h - 1):.3f} percent")
print(f"Hole equilibrium parameter q: {q_hole:.1e} (dimensionless)")
print(f"Holes: {holes:.6f} per formula unit")
print(f"Protons with holes: {h_hole:.5f} per formula unit")
print(f"Enumeration, 8 sites: {enumerated:.6f} hydroxyls")
print(f"Counting formula, 8 sites: {counted:.6f} hydroxyls")
print(f"Finite-crystal error, 500 cells: {error_500:.3e} per formula unit")
print(f"Finite-crystal error, 5000 cells: {error_5000:.3e} per formula unit")
print(f"Closed box: h = {box_h:.6f} per formula unit")
print(f"Formula at box pressure: h = {box_formula:.6f} per formula unit")
print("Isotherm at 600 K: pressure (bar), h per formula unit, slope")
for pressure in (1e-6, 1e-4, 1e-3, 1e-2, 1e-1, 1.0):
    value = protons(K*pressure, A)
    print(f"  {pressure:.0e}  {value:.5f}  {slope(value, A):.4f}")
print("Isobar at 0.02 bar: temperature (K), K, h per formula unit")
for temperature in (400, 500, 600, 700, 800, 1000):
    constant = equilibrium_constant(temperature)
    value = protons(p*constant, A)
    print(f"  {temperature}  {constant:.4e}  {value:.5f}")
print("all good")
```

Running it gives:

```
Acceptors per formula unit A: 0.20
Hydration enthalpy: -0.80 eV
Hydration entropy: -0.0012 eV/K
Temperature: 600 K; kB T: 0.05170 eV
Steam pressure: 0.02 bar
Hydration free energy: -0.0800 eV
K: 4.6986 (dimensionless); kappa: 0.09397 (dimensionless)
Protons h: 0.10981 per formula unit
Vacancies: 0.04510 per formula unit
Normal oxide ions: 2.84510 per formula unit
Hydrated fraction h/A: 0.5490 (dimensionless)
Cubic cell edge: 4.2 angstrom
Proton density: 1.4821e-03 angstrom^-3
Proton density converted: 1.4821e+21 cm^-3
Slope d ln h/d ln p: 0.3090 (dimensionless)
Apparent enthalpy, slope times dH: -0.2472 eV
kappa at half hydration: 0.07018 (dimensionless)
Half-hydration temperature: 611.54 K
h with constant oxide number: 0.11162 per formula unit
Its relative error: 1.650 percent
Hole equilibrium parameter q: 1.0e-04 (dimensionless)
Holes: 0.001253 per formula unit
Protons with holes: 0.10934 per formula unit
Enumeration, 8 sites: 2.440678 hydroxyls
Counting formula, 8 sites: 2.440678 hydroxyls
Finite-crystal error, 500 cells: 2.458e-04 per formula unit
Finite-crystal error, 5000 cells: 2.451e-05 per formula unit
Closed box: h = 0.102027 per formula unit
Formula at box pressure: h = 0.101985 per formula unit
Isotherm at 600 K: pressure (bar), h per formula unit, slope
  1e-06  0.00116  0.4985
  1e-04  0.01133  0.4850
  1e-03  0.03358  0.4530
  1e-02  0.08706  0.3589
  1e-01  0.16091  0.1627
  1e+00  0.19427  0.0278
Isobar at 0.02 bar: temperature (K), K, h per formula unit
  400  1.0760e+04  0.19987
  500  1.0373e+02  0.18787
  600  4.6986e+00  0.10981
  700  5.1524e-01  0.04753
  800  9.8185e-02  0.02244
  1000  9.6403e-03  0.00733
all good
```
